\section*{Recombination-enhanced defect reactions: energy sharing and phonon kick}

A Zn--O pair in a GaP diode captures a carrier without emitting light. The electronic energy enters the lattice at the pair and can help the pair to dissociate. Two classical models give the barrier that remains after capture.

\subsection*{1. Common premises and notation}

\begin{itemize}
\item The lattice is classical, at temperature $T$, with $\beta=1/(k_BT)$.
\item After capture the pair is in its final electronic state. Dissociation in this state needs at least the energy $E_T$, counted from the minimum of its potential energy.
\item $R$ is the number of nonradiative captures per pair and unit time. Each capture leads to dissociation with probability $p$, independently of earlier captures, so the reaction rate per pair is
\begin{equation}
\Gamma=R\,p .
\label{eq:rate}
\end{equation}
\item ``Barrier beyond capture'' means the activation energy of $p$. The temperature dependence of $R$ is separate.
\end{itemize}

The models differ in what the lattice does with the energy. In energy sharing (Weeks, Tully and Kimerling) a few local oscillators randomise it before it leaks away. In the phonon kick the motion started by capture drives the reaction coordinate directly.

\subsection*{2. Energy sharing}

\textbf{Premises.} The pair has $s\ge 2$ local harmonic oscillators. Their total energy $E$ is randomised microcanonically. Dissociation occurs with rate constant $\nu$ times the probability that one chosen oscillator holds at least $E_T$. A competing event with rate constant $k_{\rm loss}$ removes the excess energy in one step.

\textbf{Step 1: rate constant at fixed energy.} One classical oscillator has a constant density of states in energy. Repeated convolution gives a density proportional to $E^{n-1}$ for $n$ oscillators. If the chosen oscillator holds $\epsilon$, the other $s-1$ share $E-\epsilon$, with weight $(E-\epsilon)^{s-2}$. Hence, for $E\ge E_T$,
\begin{equation}
k(E)=\nu\,\frac{\int_{E_T}^{E}(E-\epsilon)^{s-2}d\epsilon}{\int_0^E(E-\epsilon)^{s-2}d\epsilon}
=\nu\left(1-\frac{E_T}{E}\right)^{s-1},
\label{eq:rrk}
\end{equation}
and $k(E)=0$ for $E<E_T$.

\textbf{Step 2: competition with loss.} The excited pair survives both processes until time $t$ with probability $e^{-(k+k_{\rm loss})t}$. The probability of dissociation is therefore
\begin{equation}
p=\left\langle\int_0^\infty k\,e^{-(k+k_{\rm loss})t}dt\right\rangle
=\left\langle\frac{k}{k+k_{\rm loss}}\right\rangle ,
\label{eq:comp}
\end{equation}
where the brackets average over $E$. Subtraction from $\langle k\rangle/k_{\rm loss}$ gives
\begin{equation}
0\le\frac{\langle k\rangle}{k_{\rm loss}}-p\le\frac{\langle k^2\rangle}{k_{\rm loss}^2}.
\end{equation}
When $\langle k^2\rangle\ll k_{\rm loss}\langle k\rangle$, the rate becomes
\begin{equation}
\Gamma\simeq R\,\frac{\langle \nu(1-E_T/E)^{s-1}\rangle}{k_{\rm loss}},
\label{eq:wtk}
\end{equation}
with the average restricted to $E\ge E_T$.

\textbf{Step 3: thermal average.} Let capture deposit a fixed energy $E_R$ on top of a thermal energy $\epsilon$, so $E=E_R+\epsilon$. As a premise of this model, $\epsilon$ has the canonical distribution of $s$ oscillators,
\begin{equation}
f(\epsilon)=\frac{\beta^s\epsilon^{s-1}e^{-\beta\epsilon}}{\Gamma(s)} ,
\end{equation}
where $\Gamma(s)$ is the gamma function. Take $0\le E_R<E_T$ and define $\Delta=E_T-E_R$. Dissociation requires $\epsilon\ge\Delta$. Put $\epsilon=\Delta+x$; then $E=E_T+x$ and $1-E_T/E=x/(E_T+x)$. Thus
\begin{equation}
\frac{\langle k\rangle}{\nu}=e^{-\beta\Delta}\,\frac{\beta^s}{\Gamma(s)}\int_0^\infty x^{s-1}h(x)^{s-1}e^{-\beta x}dx,
\qquad h(x)=\frac{\Delta+x}{E_T+x}.
\label{eq:avg}
\end{equation}

For $E_R=0$ we have $h=1$, and the integral gives $\langle k\rangle=\nu e^{-\beta E_T}$. This is the unaided thermal rate constant.

For $E_R>0$ the function $h$ rises from $\Delta/E_T$ towards 1. Replacing it by these two bounds yields
\begin{equation}
\left(\frac{\Delta}{E_T}\right)^{s-1}e^{-\beta\Delta}\le\frac{\langle k\rangle}{\nu}\le e^{-\beta\Delta}.
\label{eq:bounds}
\end{equation}
The substitution $x=k_BT\,y$ and dominated convergence give the low-temperature form
\begin{equation}
\langle k\rangle\to\nu\left(1-\frac{E_R}{E_T}\right)^{s-1}e^{-(E_T-E_R)/k_BT}.
\end{equation}
The deposited energy lowers the low-temperature activation energy by $E_R$ and also lowers the prefactor.

\textbf{Step 4: activation energy at finite temperature.} Define $E_a=-d\ln\langle k\rangle/d\beta$, at fixed $\nu$, $E_T$ and $E_R$. Let $\langle\cdot\rangle_x$ be the average with weight $x^{s-1}h^{s-1}e^{-\beta x}$. Equation \eqref{eq:avg} gives
\begin{equation}
E_a=\Delta-\frac{s}{\beta}+\langle x\rangle_x .
\end{equation}
The integral of $d(x^sh^{s-1}e^{-\beta x})/dx$ over $0<x<\infty$ is zero. Hence
\begin{equation}
\beta\langle x\rangle_x=s+(s-1)\left\langle\frac{x h'}{h}\right\rangle_x .
\end{equation}
Since $h'/h=E_R/[(\Delta+x)(E_T+x)]$,
\begin{equation}
E_a=\Delta+(s-1)k_BT\left\langle\frac{xE_R}{(\Delta+x)(E_T+x)}\right\rangle_x .
\label{eq:ea}
\end{equation}
The averaged fraction equals $E_R/(x+\Delta E_T/x+\Delta+E_T)$. The inequality $x+\Delta E_T/x\ge2\sqrt{\Delta E_T}$ and the factorisation $E_R=(\sqrt{E_T}-\sqrt\Delta)(\sqrt{E_T}+\sqrt\Delta)$ then give
\begin{equation}
\Delta\le E_a\le\Delta+(s-1)k_BT\,\frac{\sqrt{E_T}-\sqrt{\Delta}}{\sqrt{E_T}+\sqrt{\Delta}} .
\label{eq:eabound}
\end{equation}
So $E_a\to E_T-E_R$ as $T\to0$ in the classical model.

If $E_R>E_T$, the thermal part vanishes as $T\to0$ and $\langle k\rangle\to\nu(1-E_T/E_R)^{s-1}$. The reaction step then has no barrier.

\subsection*{3. Phonon kick: the state at capture}

\textbf{Premises.} The lattice has $N$ harmonic modes. The initial and final electronic states have the same modes and the same frequencies $\omega_j>0$; their minima are displaced. Capture follows the classical limit of Fermi's golden rule, with a constant matrix element $V$. The initial state is in thermal equilibrium.

Let $q_j$ be the mass-weighted displacement of mode $j$ from the final minimum. Define
\begin{equation}
v_j=\frac{\omega_jq_j}{\sqrt2},\qquad w_j=\frac{\dot q_j}{\sqrt2}.
\end{equation}
The lattice energy in the final state is then $|v|^2+|w|^2$. Let the unit vector $a$ point from the final minimum to the initial minimum, and let $\lambda>0$ be the relaxation energy. Let $\Delta E>0$ be the energy released between the two minima. The potentials are
\begin{equation}
U_f=|v|^2,\qquad U_i=|v-\sqrt\lambda\,a|^2+\Delta E .
\end{equation}

The accepting coordinate is $y=a\cdot v$. The difference of the potentials depends on $y$ alone:
\begin{equation}
U_i-U_f=\lambda+\Delta E-2\sqrt\lambda\,y .
\end{equation}
Capture takes place where it vanishes, at $y=\sqrt{E_p}$ with
\begin{equation}
E_p=\frac{(\Delta E+\lambda)^2}{4\lambda}.
\label{eq:ep}
\end{equation}
$E_p$ is the potential energy of the accepting displacement above the final minimum. Above the initial minimum, the same displacement costs the capture barrier
\begin{equation}
E_{\rm cap}=(\sqrt{E_p}-\sqrt\lambda)^2=\frac{(\Delta E-\lambda)^2}{4\lambda}=E_p-\Delta E .
\label{eq:ecap}
\end{equation}

In the initial state $y$ is Gaussian with mean $\sqrt\lambda$ and variance $k_BT/2$. The capture rate constant of a pair in that state is therefore
\begin{equation}
W=\frac{2\pi}{\hbar}V^2\langle\delta(U_i-U_f)\rangle
=\frac{2\pi}{\hbar}\frac{V^2}{\sqrt{4\pi\lambda k_BT}}\,e^{-E_{\rm cap}/k_BT}.
\end{equation}
The delta function fixes $y$ and leaves the other variables thermal. Write $v=\sqrt{E_p}\,a+v_\perp$ with $a\cdot v_\perp=0$. Just after capture, $v_\perp$ and $w$ form a vector $\xi$ with $D=2N-1$ independent components and density proportional to $e^{-|\xi|^2/k_BT}$.

\subsection*{4. Phonon kick: barrier beyond capture}

\textbf{Reaction coordinate.} Let $b$ be a unit vector and $z=b\cdot v$. The least potential energy at given $z$ is $z^2$. The pair is taken to dissociate if $z(t)\ge\sqrt{E_T}$ at some time in a window $0\le t\le\tau$ after capture.

\textbf{Step 1: motion.} Each mode evolves freely in the final state:
\begin{equation}
z(t)=\sum_jb_j\left[v_j(0)\cos\omega_jt+w_j(0)\sin\omega_jt\right].
\end{equation}
Define the correlation between the accepting and reaction coordinates,
\begin{equation}
g(t)=\sum_ja_jb_j\cos\omega_jt .
\end{equation}
The deterministic part of the motion is $g(t)\sqrt{E_p}$. The rest is linear in $\xi$. Its coefficients are $b_j\cos\omega_jt-g(t)a_j$ for $v_\perp$ and $b_j\sin\omega_jt$ for $w$. The sum of their squares is
\begin{equation}
\sum_jb_j^2(\cos^2\omega_jt+\sin^2\omega_jt)-g(t)^2=1-g(t)^2 .
\label{eq:norm}
\end{equation}
Thus $z(t)$ is Gaussian with mean $g(t)\sqrt{E_p}$ and variance $[1-g(t)^2]k_BT/2$.

\textbf{Step 2: least thermal energy.} Assume $|g(t)|<1$ in the window. The Cauchy--Schwarz inequality gives
\begin{equation}
z(t)\le g(t)\sqrt{E_p}+\sqrt{1-g(t)^2}\,|\xi| .
\end{equation}
Equality holds when $\xi$ is parallel to its coefficient vector. If the mean lies below the threshold, reaching $\sqrt{E_T}$ at time $t$ needs at least the thermal energy
\begin{equation}
B(g)=\frac{(\sqrt{E_T}-g\sqrt{E_p})^2}{1-g^2},\qquad g=g(t).
\label{eq:b}
\end{equation}

\textbf{Step 3: best time.} Differentiation gives
\begin{equation}
\frac{dB}{dg}=\frac{2(\sqrt{E_T}-g\sqrt{E_p})(g\sqrt{E_T}-\sqrt{E_p})}{(1-g^2)^2}.
\label{eq:db}
\end{equation}
Let $g_m>0$ be the peak of $g(t)$ in the window. Suppose
\begin{equation}
g_m\sqrt{E_p}<\sqrt{E_T},\qquad g_m\sqrt{E_T}\le\sqrt{E_p}.
\label{eq:cond}
\end{equation}
Then $B$ falls with $g$ for all $g<g_m$, and the least thermal energy is $B(g_m)$.

\textbf{Step 4: the least energy is the activation energy.} At the peak time, the Gaussian tail above $\sqrt{E_T}$ is a lower bound for $p$. Every reacting phase point has $|\xi|^2\ge B(g_m)$, which gives an upper bound. With $B=B(g_m)$,
\begin{equation}
\frac12\,{\rm erfc}\sqrt{\frac{B}{k_BT}}\;\le\;p\;\le\;\frac{\Gamma(D/2,\,B/k_BT)}{\Gamma(D/2)} ,
\label{eq:sandwich}
\end{equation}
where the numerator on the right is the upper incomplete gamma function. As $T\to0$ both sides equal $e^{-B/k_BT}$ times a power of $T$. Hence $-k_BT\ln p\to B$, and the barrier beyond capture is
\begin{equation}
E_{\rm kick}=\frac{(\sqrt{E_T}-g_m\sqrt{E_p})^2}{1-g_m^2}.
\label{eq:kick}
\end{equation}

\textbf{Step 5: the other cases.}
\begin{itemize}
\item If $g_m^2E_p\ge E_T$, the mean motion itself reaches the threshold. At the peak time at least half of the Gaussian lies above $\sqrt{E_T}$, so $p\ge1/2$ at every $T>0$. The reaction step is athermal and \eqref{eq:kick} is replaced by zero. Because $g_m<1$, this case requires $E_p>E_T$.
\item If $E_p<E_T$ and $g_m>\sqrt{E_p/E_T}$, the least value of $B$ lies at $g=\sqrt{E_p/E_T}$. When $g(t)$ passes through this value in the window, the barrier is $E_T-E_p$.
\end{itemize}

\subsection*{5. Comparison of the two barriers}

Expansion of the squares proves the identity
\begin{equation}
\frac{(\sqrt{E_T}-g\sqrt{E_p})^2}{1-g^2}=E_T-E_p+\frac{(\sqrt{E_p}-g\sqrt{E_T})^2}{1-g^2}.
\label{eq:ident}
\end{equation}
Take equal deposited energies, $E_R=E_p<E_T$. The first two terms on the right are the low-temperature barrier of energy sharing. When \eqref{eq:cond} holds, the last term at $g=g_m$ is the extra barrier of the kick. It vanishes at $g_m=\sqrt{E_p/E_T}$ and is positive for smaller $g_m$.

If \eqref{eq:cond} holds and $R$ is proportional to $W$ with a temperature-independent factor, the low-temperature activation energy of $\Gamma$ in the kick model is $E_{\rm cap}+E_{\rm kick}$. Equations \eqref{eq:ecap} and \eqref{eq:ident} give
\begin{equation}
E_{\rm cap}+E_{\rm kick}=E_T-\Delta E+\frac{(\sqrt{E_p}-g_m\sqrt{E_T})^2}{1-g_m^2}.
\end{equation}
The sum is at least $E_T-\Delta E$: the heat bath must supply what the electronic transition does not.

\subsection*{6. Illustration: a model Zn--O pair in a GaP diode}

\textbf{Energy released.} The diode is at 300 K. The compiled band gap of GaP at this temperature is 2.27 eV (Wing 2021). An electron is bound to the pair at an assumed depth of 0.3 eV below the conduction-band edge. Capture of a hole from the valence-band edge completes the recombination and releases
\begin{equation}
\Delta E=E_g-\epsilon_b ,
\end{equation}
where $E_g$ is the gap and $\epsilon_b$ the depth. The result is 1.97 eV.

\textbf{Assumed parameters of the model pair.}
\begin{itemize}
\item relaxation energy $\lambda$: 0.8 eV;
\item dissociation energy $E_T$: 2.6 eV;
\item peak correlation $g_m$: 0.6;
\item number of local oscillators $s$: 5;
\item attempt frequency $\nu$: 3 × 10¹² s$^{-1}$;
\item loss rate constant $k_{\rm loss}$: 10¹² s$^{-1}$;
\item capture rate per pair $R$: 10⁴ s$^{-1}$.
\end{itemize}
The quantum $h\nu$ is 12.4 meV, below $k_BT$, which is 25.9 meV. The lattice is treated as classical, as in the premises.

\textbf{Capture.} Equations \eqref{eq:ep} and \eqref{eq:ecap} give $E_p$ = 2.40 eV and $E_{\rm cap}$ = 0.428 eV.

\textbf{Energy sharing.} Set $E_R=E_p$.
\begin{itemize}
\item The low-temperature barrier $E_T-E_R$ is 0.202 eV.
\item Equation \eqref{eq:ea} gives $E_a$ = 0.241 eV at the diode temperature. The upper bound in \eqref{eq:eabound} is 0.261 eV.
\item Numerical integration of \eqref{eq:avg} gives a dissociation probability $\langle k\rangle/k_{\rm loss}$ of 2.97 × 10⁻⁷ per capture. The full competition formula \eqref{eq:comp} agrees with it within one per cent.
\item The reaction rate $\Gamma$ is 0.00297 s$^{-1}$ per pair. The unaided rate constant $\nu e^{-E_T/k_BT}$ is 6.30 × 10⁻³² s$^{-1}$, which is smaller.
\end{itemize}

\textbf{Phonon kick.} Both conditions in \eqref{eq:cond} hold.
\begin{itemize}
\item The barrier beyond capture \eqref{eq:kick} is 0.730 eV. It exceeds the low-temperature sharing barrier by 0.527 eV, the last term of \eqref{eq:ident}.
\item The lower bound in \eqref{eq:sandwich} is a dissociation probability of 2.88 × 10⁻¹⁴ per capture.
\item Including capture, the low-temperature activation energy is 1.16 eV.
\item With the same $E_p$ and $g_m$, the kick would be athermal for a dissociation energy up to $g_m^2E_p$ = 0.863 eV.
\end{itemize}

For this model pair, recombination lowers the barrier of the reaction step from $E_T$ to 0.202 eV by energy sharing, or to 0.730 eV by the phonon kick, both in the low-temperature sense of the classical models.